**Border-trap admittance: Riccati integration and the moving response front**

The program integrates \(C'=q^2N L(j\omega\tau)-C^2/\epsilon\), with \(L(z)=\ln(1+z)/z\), \(\tau=\tau_0e^{2\kappa x}\) and \(C(0)=C_s\). Here \(C=Y/(j\omega)\) is the complex capacitance at depth \(x\), \(N\) the trap density per volume and energy, \(\epsilon\) the oxide permittivity, \(C_s\) the semiconductor capacitance, \(\tau_0\) the interface capture time and \(\kappa\) the tunnelling decay constant. It asserts that the trap response follows from linearized nonlinear rates, and that the Riccati result agrees with a finite-volume Poisson solution. Further assertions cover convergence order, contraction of starting errors, the static limit, the first-order cubic in \(\ln(j\omega\tau_0)\), the front formula, its slope and the conductance relation. Two controls confine the traps near the interface and replace the exchange law. For the rough alumina-on-InGaAs parameters, the capacitance falls from 1.086 to 1.005 µF/cm² between 1 kHz and 1 MHz. It stays within 2.8% of the swing from a straight line in log frequency, although the local slope changes by a factor of 1.41. The output also sizes gate exchange, barrier tilt, degeneracy and leakage.

## Numerical check

```python
"""Border traps in a gate oxide: Riccati equation and accumulation dispersion.

Result under test: with C(x) = Y(x)/(j omega), the equation
    dC/dx = q^2 N L(j omega tau) - C^2/eps,   C(0) = C_s,
    L(z) = ln(1+z)/z,   tau(x) = tau0 exp(2 kappa x),
gives a gate capacitance close to that of an oxide whose traps respond fully
down to the complex depth x_c = (1 - ln(j omega tau0))/(2 kappa).
The capacitance is therefore nearly, but not strictly, linear in log frequency.

Symbols: x depth from the semiconductor (nm), N trap density per volume and
energy, eps oxide permittivity, C_s semiconductor capacitance, kappa decay
constant of the tunnelling wave, tau0 capture time at the interface.
Working units: nm, uF/cm^2, s, V.  Real part of C: capacitance; minus the
imaginary part: conductance divided by angular frequency.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import solve_banded

# Rough typical inputs, regime of alumina on n-type InGaAs
THICKNESS = 5.0            # nm
REL_PERMITTIVITY = 8.5
C_SEMI = 2.5               # uF/cm^2
TRAP_DENSITY = 2.0e19      # 1/(cm^3 eV)
TAU0 = 1.0e-10             # s
OXIDE_MASS = 0.25          # electron masses
BARRIER = 2.2              # eV
TEMPERATURE = 300.0        # K
OXIDE_FIELD = 2.0          # MV/cm
BREAKDOWN_FIELD = 8.0      # MV/cm, rough
SEMI_MASS = 0.043          # electron masses

q = const.e
EPS = REL_PERMITTIVITY * const.epsilon_0 * 1e11       # uF nm/cm^2
TRAP_CAP = q * TRAP_DENSITY * 0.1                    # uF/(cm^2 nm)
KAPPA = np.sqrt(2 * OXIDE_MASS * const.m_e * BARRIER * q) / const.hbar * 1e-9
TWO_KAPPA = 2 * KAPPA
X_SEMI = EPS / C_SEMI
C_NO_TRAPS = EPS / (THICKNESS + X_SEMI)


def band_response(y):
    """ln(1 + j y)/(j y), written without cancellation for small y."""
    return np.arctan(y) / y - 0.5j * np.log1p(y * y) / y


def elastic_response(y):
    """Response if filling and emptying rates add to a constant."""
    return 1 / (1 + 1j * y)


def capture_time(x):
    return TAU0 * np.exp(TWO_KAPPA * x)


def tilted_action(x, field):
    """Tunnelling exponent for a barrier lowered by field (V/nm) times x."""
    remaining = 1 - field * x / BARRIER
    return TWO_KAPPA * 2 * BARRIER / (3 * field) * (1 - remaining**1.5)


def tilted_time(x):
    return TAU0 * np.exp(tilted_action(x, OXIDE_FIELD * 0.1))


def riccati_path(freq, trap=TRAP_CAP, response=band_response,
                 time=capture_time, start=C_SEMI, steps=1000, profile=None):
    """Fourth-order Runge-Kutta integration; returns C at every grid depth."""
    freq = np.atleast_1d(np.asarray(freq, dtype=float))
    x = np.linspace(0, THICKNESS, 2 * steps + 1)
    source = trap * response(2 * np.pi * np.outer(time(x), freq))
    if profile is not None:
        source = source * profile(x)[:, None]
    h = THICKNESS / steps
    c = np.full(len(freq), start, dtype=complex)
    path = [c]
    for k in range(steps):
        left, middle, right = source[2 * k:2 * k + 3]
        k1 = left - c * c / EPS
        c2 = c + h * k1 / 2
        k2 = middle - c2 * c2 / EPS
        c3 = c + h * k2 / 2
        k3 = middle - c3 * c3 / EPS
        c4 = c + h * k3
        k4 = right - c4 * c4 / EPS
        c = c + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        path.append(c)
    return np.array(path)


def gate_c(freq, **options):
    return riccati_path(freq, **options)[-1]


def poisson_c(freq, cells=4000, gate_exchange=False):
    """Finite-volume Poisson solution; C = charge from semiconductor / volt."""
    h = THICKNESS / cells
    x = np.linspace(0, THICKNESS, cells + 1)
    weight = np.full(cells + 1, h)
    weight[[0, -1]] = h / 2
    omega = 2 * np.pi * freq
    from_semi = TRAP_CAP * band_response(omega * capture_time(x))
    from_gate = np.zeros(cells + 1, dtype=complex)
    if gate_exchange:
        from_gate = TRAP_CAP * band_response(
            omega * capture_time(THICKNESS - x))
    bands = np.zeros((3, cells), dtype=complex)
    bands[0, 1:] = EPS / h
    bands[2, :-1] = EPS / h
    bands[1] = -2 * EPS / h - (weight * (from_semi + from_gate))[:-1]
    bands[1, 0] += EPS / h - C_SEMI
    rhs = -(weight * from_gate)[:-1]
    rhs[-1] -= EPS / h
    potential = np.append(solve_banded((1, 1), bands, rhs), 1.0)
    return C_SEMI * potential[0] + np.sum(weight * from_semi * potential)


def front_depth(freq):
    return (1 - np.log(2j * np.pi * np.asarray(freq) * TAU0)) / TWO_KAPPA


def responding_c(x):
    """Capacitance at depth x if every trap up to x follows the signal."""
    char = np.sqrt(EPS * TRAP_CAP)
    th = np.tanh(np.sqrt(TRAP_CAP / EPS) * x)
    return char * (C_SEMI + char * th) / (char + C_SEMI * th)


def front_c(x):
    return 1 / (1 / responding_c(x) + (THICKNESS - x) / EPS)


def decade_slope(function, freq, half=0.05):
    """Numerical derivative of Re C with respect to log10 frequency."""
    up = np.real(function(freq * 10**half))
    down = np.real(function(freq * 10**(-half)))
    return (up - down) / (2 * half)


# Energy-integrated response from nonlinear filling and emptying rates.
# Energies and potential in kT; the capture rate itself depends on potential.
def occupation_rate(f, potential, energy):
    capture = np.exp(0.7 * potential)
    return capture * (1 - f - np.exp(energy - potential) * f)


energy = np.linspace(-40, 40, 4001)
f0 = 1 / (1 + np.exp(energy))
d = 1e-4
rate_phi = (occupation_rate(f0, d, energy)
            - occupation_rate(f0, -d, energy)) / (2 * d)
rate_f = (occupation_rate(f0 + d, 0, energy)
          - occupation_rate(f0 - d, 0, energy)) / (2 * d)
for y in (0.1, 3.0, 50.0):
    summed = np.sum(rate_phi / (1j * y - rate_f)) * (energy[1] - energy[0])
    assert abs(summed - band_response(y)) < 1e-6

# Riccati integration against Poisson's equation and total charge
table_freq = np.array([1e3, 1e4, 1e5, 1e6])
table_c = gate_c(table_freq)
poisson_values = np.array([poisson_c(f) for f in table_freq])
poisson_error = np.max(np.abs(poisson_values / table_c - 1))
assert poisson_error < 1e-5

# Order of convergence
reference = gate_c(1e4, steps=2400)[0]
error_coarse = abs(gate_c(1e4, steps=150)[0] - reference)
error_fine = abs(gate_c(1e4, steps=300)[0] - reference)
order_ratio = error_coarse / error_fine
assert 12 < order_ratio < 20

# Contraction of two solutions with different starting values
path_a = riccati_path(1e3)[:, 0]
path_b = riccati_path(1e3, start=1.1 * C_SEMI)[:, 0]
damping = np.exp(-simpson((path_a + path_b) / EPS, dx=THICKNESS / 1000))
actual_damping = (path_b[-1] - path_a[-1]) / (path_b[0] - path_a[0])
assert abs(actual_damping / damping - 1) < 1e-6
assert np.min(path_a.real) > 0 and abs(damping) < 1

# Static limit: every trap follows
assert abs(gate_c(1e-13)[0] / responding_c(THICKNESS) - 1) < 1e-5

# First order in trap density: cubic polynomial in ln(j omega tau0)
small = 1e-4
linear_part = (gate_c(table_freq, trap=small * TRAP_CAP)
               - gate_c(table_freq, trap=0.0)) / small
m = front_depth(table_freq) + X_SEMI
cubic = TRAP_CAP / (THICKNESS + X_SEMI)**2 * (
    (m**3 - X_SEMI**3) / 3 + (1 + np.pi**2 / 3) * m / TWO_KAPPA**2
    + 2 / (3 * TWO_KAPPA**3))
cubic_error = np.max(np.abs(cubic / linear_part - 1))
assert cubic_error < 3e-4

# Complex front formula, its slope, and the conductance relation
band = np.logspace(3, 6, 31)
band_c = gate_c(band)
depth = front_depth(band)
front_error = np.max(np.abs(front_c(depth) / band_c - 1))
assert front_error < 4e-3
slopes = decade_slope(gate_c, band)
voltage_weight = (front_c(depth) / responding_c(depth))**2
slope_formula = -np.log(10) / TWO_KAPPA * TRAP_CAP * voltage_weight.real
slope_error = np.max(np.abs(slope_formula / slopes - 1))
assert slope_error < 0.015
conductance_from_slope = -np.pi / 2 * slopes / np.log(10)
conductance_error = np.max(np.abs(conductance_from_slope / -band_c.imag - 1))
assert conductance_error < 0.02

# Straightness in log frequency
line = np.polyval(np.polyfit(np.log10(band), band_c.real, 1), np.log10(band))
swing = band_c.real[0] - band_c.real[-1]
line_deviation = np.max(np.abs(line - band_c.real)) / swing
assert line_deviation < 0.05
assert abs(slopes[0]) > 1.1 * abs(slopes[-1])

# Control: traps confined near the interface give almost no dispersion
confined = gate_c(np.array([1e3, 1e6]),
                  profile=lambda x: (x <= 0.5).astype(float)).real
confined_fraction = (confined[0] - confined[1]) / swing
assert abs(confined_fraction) < 0.02

# Another exchange law acts like a change of frequency by the factor e
elastic_c = gate_c(band, response=elastic_response)
elastic_error = np.max(np.abs(elastic_c / gate_c(np.e * band) - 1))
assert elastic_error < 2e-3

# Sizes of neglected effects at the middle of the band
mid = 10**4.5
mid_slope = decade_slope(gate_c, mid)[0]
mid_c = gate_c(mid)[0].real
tilt_slope = decade_slope(lambda f: gate_c(f, time=tilted_time), mid)[0]
tilt_c = gate_c(mid, time=tilted_time)[0].real
both_slope = decade_slope(lambda f: poisson_c(f, gate_exchange=True), mid)
both_c = poisson_c(mid, gate_exchange=True).real
elastic_mid = gate_c(mid, response=elastic_response)[0].real
sheet_density = EPS * OXIDE_FIELD * 0.1 * 1e-6 / q              # 1/cm^2
fermi_energy = (sheet_density * 1e4 * np.pi * const.hbar**2
                / (SEMI_MASS * const.m_e) / q)                  # eV
thermal = const.k * TEMPERATURE / q                              # eV
field = OXIDE_FIELD * 0.1                                        # V/nm
action = tilted_action(THICKNESS, field)
leak = q * sheet_density * fermi_energy * q / const.h * np.exp(-action)
step = 1e-4
action_by_volt = (tilted_action(THICKNESS, field + step)
                  - tilted_action(THICKNESS, field - step)) / (
                      2 * step * THICKNESS)
leak_conductance = -leak * action_by_volt                        # S/cm^2
trap_conductance = 2 * np.pi * 1e3 * -table_c[0].imag * 1e-6     # S/cm^2
naive_density = -mid_slope * TWO_KAPPA / np.log(10) / (0.1 * q)

print(f"oxide thickness: {THICKNESS:.1f} nm")
print(f"relative permittivity: {REL_PERMITTIVITY:.1f}")
print(f"semiconductor capacitance: {C_SEMI:.2f} uF/cm2")
print(f"trap density: {TRAP_DENSITY:.1e} 1/(cm3 eV)")
print(f"interface capture time: {TAU0:.1e} s")
print(f"oxide mass: {OXIDE_MASS:.2f} m_e; barrier: {BARRIER:.1f} eV")
print(f"temperature: {TEMPERATURE:.0f} K; kT: {thermal:.4f} eV")
print(f"permittivity eps: {EPS:.3f} uF nm/cm2")
print(f"q^2 N: {TRAP_CAP:.4f} uF/(cm2 nm)")
print(f"kappa: {KAPPA:.3f} 1/nm")
print(f"depth per decade ln10/(2 kappa): {np.log(10) / TWO_KAPPA:.3f} nm")
print(f"x_s = eps/C_s: {X_SEMI:.3f} nm")
print(f"screening constant K: {np.sqrt(TRAP_CAP / EPS):.4f} 1/nm")
print(f"capacitance without traps: {C_NO_TRAPS:.4f} uF/cm2")
print(f"static capacitance, all traps: {responding_c(THICKNESS):.4f} uF/cm2")
print("f (Hz) | Re x_c (nm) | C | C front | G/omega (uF/cm2)")
for f, c in zip(table_freq, table_c):
    xc = front_depth(f)
    print(f"{f:.0e} | {xc.real:.3f} | {c.real:.4f} | "
          f"{front_c(xc).real:.4f} | {-c.imag:.5f}")
print(f"Im x_c: {front_depth(mid).imag:.3f} nm")
print(f"swing 1 kHz to 1 MHz: {swing:.4f} uF/cm2")
print(f"slope at 1 kHz: {slopes[0]:.5f} uF/cm2 per decade")
print(f"slope at 31.6 kHz: {mid_slope:.5f} uF/cm2 per decade")
print(f"slope at 1 MHz: {slopes[-1]:.5f} uF/cm2 per decade")
print(f"relative slope at 31.6 kHz: {100 * mid_slope / mid_c:.2f} % per decade")
print(f"largest deviation from line: {100 * line_deviation:.2f} % of swing")
print(f"voltage weight at 31.6 kHz: {voltage_weight[15].real:.4f}")
print(f"density if weight is ignored: {naive_density:.2e} 1/(cm3 eV)")
print(f"Riccati-Poisson relative difference: {poisson_error:.1e}")
print(f"error ratio on halving the step: {order_ratio:.2f}")
print(f"damping of starting error at 1 kHz: {abs(damping):.4f}")
print(f"first-order cubic, largest error: {100 * cubic_error:.4f} %")
print(f"front formula, largest error: {100 * front_error:.3f} %")
print(f"slope formula, largest error: {100 * slope_error:.2f} %")
print(f"G/omega from slope, largest error: {100 * conductance_error:.2f} %")
print(f"swing with traps only to 0.5 nm: {100 * confined_fraction:.3f} %"
      " of uniform case")
print(f"elastic law vs factor e in f, error: {100 * elastic_error:.3f} %")
print(f"elastic law, change of C: {100 * (elastic_mid / mid_c - 1):.2f} %")
print(f"barrier tilt, change of C: {100 * (tilt_c / mid_c - 1):.2f} %")
print(f"barrier tilt, change of slope: {100 * (tilt_slope / mid_slope - 1):.1f} %")
print(f"gate exchange, change of C: {100 * (both_c / mid_c - 1):.2f} %")
print(f"gate exchange, change of slope: {100 * (both_slope / mid_slope - 1):.1f} %")
print(f"oxide field: {OXIDE_FIELD:.1f} MV/cm; rough breakdown: "
      f"{BREAKDOWN_FIELD:.1f} MV/cm")
print(f"field over breakdown field: {OXIDE_FIELD / BREAKDOWN_FIELD:.2f}")
print(f"accumulated sheet density: {sheet_density:.2e} 1/cm2")
print(f"Fermi energy, one parabolic subband (upper estimate): {fermi_energy:.2f} eV"
      f" = {fermi_energy / thermal:.0f} kT")
print(f"rough leakage current: {leak:.1e} A/cm2")
print(f"direct leakage (derivative of exponent only) over trap conductance, 1 kHz: "
      f"{leak_conductance / trap_conductance:.1e}")
print("tests ok")
```

It prints:

```
oxide thickness: 5.0 nm
relative permittivity: 8.5
semiconductor capacitance: 2.50 uF/cm2
trap density: 2.0e+19 1/(cm3 eV)
interface capture time: 1.0e-10 s
oxide mass: 0.25 m_e; barrier: 2.2 eV
temperature: 300 K; kT: 0.0259 eV
permittivity eps: 7.526 uF nm/cm2
q^2 N: 0.3204 uF/(cm2 nm)
kappa: 3.799 1/nm
depth per decade ln10/(2 kappa): 0.303 nm
x_s = eps/C_s: 3.010 nm
screening constant K: 0.2063 1/nm
capacitance without traps: 0.9395 uF/cm2
static capacitance, all traps: 1.6479 uF/cm2
f (Hz) | Re x_c (nm) | C | C front | G/omega (uF/cm2)
1e+03 | 2.011 | 1.0857 | 1.0838 | 0.02156
1e+04 | 1.708 | 1.0558 | 1.0541 | 0.01930
1e+05 | 1.405 | 1.0291 | 1.0275 | 0.01723
1e+06 | 1.102 | 1.0053 | 1.0038 | 0.01532
Im x_c: -0.207 nm
swing 1 kHz to 1 MHz: 0.0804 uF/cm2
slope at 1 kHz: -0.03155 uF/cm2 per decade
slope at 31.6 kHz: -0.02670 uF/cm2 per decade
slope at 1 MHz: -0.02242 uF/cm2 per decade
relative slope at 31.6 kHz: -2.56 % per decade
largest deviation from line: 2.80 % of swing
voltage weight at 31.6 kHz: 0.2736
density if weight is ignored: 5.50e+18 1/(cm3 eV)
Riccati-Poisson relative difference: 3.5e-09
error ratio on halving the step: 16.09
damping of starting error at 1 kHz: 0.0974
first-order cubic, largest error: 0.0028 %
front formula, largest error: 0.178 %
slope formula, largest error: 0.55 %
G/omega from slope, largest error: 0.16 %
swing with traps only to 0.5 nm: 0.001 % of uniform case
elastic law vs factor e in f, error: 0.041 %
elastic law, change of C: -1.12 %
barrier tilt, change of C: 0.55 %
barrier tilt, change of slope: 11.1 %
gate exchange, change of C: 0.74 %
gate exchange, change of slope: 17.6 %
oxide field: 2.0 MV/cm; rough breakdown: 8.0 MV/cm
field over breakdown field: 0.25
accumulated sheet density: 9.39e+12 1/cm2
Fermi energy, one parabolic subband (upper estimate): 0.52 eV = 20 kT
rough leakage current: 6.7e-07 A/cm2
direct leakage (derivative of exponent only) over trap conductance, 1 kHz: 2.6e-02
tests ok
```
